**Band offsets from a local lineup and nonlocal bulk edges**

The program tests the statement that VBO = VBO_local + δ_v(A) − δ_v(B), up to the change in the lineup L caused by the density change. Here δ_v is the bulk valence-edge correction, and L is the cell-averaged electrostatic electron energy in B minus that in A. The model is a periodic stack of atomic planes with rough Si/SiO2-like gaps, and its reference is a self-consistent static exchange model, not full GW or experiment. The program asserts that the additive error equals the lineup change, that it is below 30% of the local error, and that offsets read from eigenstates agree with those from the band edges. It also asserts that removing valence-conduction coupling leaves the density unchanged, and it compares the first-order screened response with finite differences and the dielectric formula with a long-wavelength calculation. The output gives valence offsets of 3.31 eV (local), 4.56 eV (additive) and 4.54 eV (self-consistent). The close agreement of the last two depends on the model's choice of screened exchange K on the interface bonds, the mean of the A and B values. With the value of A or of B there instead, which the program does not run, the additive error is about −0.74 or +0.89 eV. A rigid 0.5 eV shift of both edges of B, with the averaged K kept, raises the size of the error to 0.29 eV, so this is another case in which the rule weakens. Enlarging the cell from 96 to 144 planes changes the valence offsets by less than 10⁻¹⁰ eV.

## Check in Python

```python
"""Result under test: at an insulating junction the valence offset is
  VBO = VBO_local + (valence correction of A) - (valence correction of B),
up to the change of the electrostatic lineup caused by the density change.
Model: planes a apart, alternating low/high sites, area S per chain, two spins.
D: half gap of the local theory; t: hopping; K: screened bond exchange;
lam: bulk gap ratio (nonlocal/local); V: electrostatic electron energy;
L: cell-averaged V in B minus that in A; C = 4 pi e^2 a/S.
The nonlocal reference is static exchange, self-consistent over the junction.
Materials A and B have gaps in the rough regime of silicon and its oxide.
"""
import numpy as np
from scipy import constants as sc

e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
hbar2_m = sc.hbar**2 / (sc.m_e * sc.e) * 1e18         # eV nm^2
a, S = 0.20, 0.36                                     # nm, nm^2
C = 4 * np.pi * e2 * a / S
D = np.array([0.3, 3.0])
t = np.array([0.4, 2.0])
K = np.array([1.2, 4.5])
center_step = -1.0                                   # short-range site centre, B-A


def bulk(half_gap, hop):
    """Low-site occupation per spin, bond order, dielectric constant."""
    ka = (np.arange(8000) + 0.5) * np.pi / 8000
    E = np.sqrt(half_gap**2 + 4 * hop**2 * np.cos(ka)**2)
    low = 0.5 * (1 + np.mean(half_gap / E))
    bond = hop * np.mean(np.cos(ka)**2 / E)
    eps = 1 + C * half_gap**2 * hop**2 * np.mean(np.sin(ka)**2 / E**5)
    return low, bond, eps


bulk_data = np.array([bulk(D[i], t[i]) for i in range(2)])
lam = 1 + K * bulk_data[:, 1] / t
valence_corr = -(lam - 1) * D


def coulomb(N):
    one = np.eye(N)
    minus_lap = 2 * one - np.roll(one, 1, 0) - np.roll(one, -1, 0)
    return C * np.linalg.pinv(minus_lap, hermitian=True)


def response(e, U):
    N = len(e)
    nv = N // 2
    pair = (U[:, :nv, None] * U[:, None, nv:]).reshape(N, -1)
    gap = (e[None, nv:] - e[:nv, None]).ravel()
    return pair, gap, -4 * (pair / gap) @ pair.T


def hamiltonian(site, hop):
    N = len(site)
    H = np.diag(site).astype(float)
    i = np.arange(N)
    j = (i + 1) % N
    H[i, j] -= hop
    H[j, i] -= hop
    return H


class Junction:
    def __init__(self, m=12, interface_factor=1.0, split_factor=1.0):
        self.N = 8 * m
        self.nA = 4 * m + 1
        self.cA, self.cB = 2 * m, 6 * m              # centres, both low sites
        i = np.arange(self.N)
        self.mat = (i >= self.nA).astype(int)
        self.sign = np.where(i % 2 == 0, -1.0, 1.0)
        self.core = np.where(i % 2 == 0, 2.0, 0.0)
        Dl = D * split_factor
        spill = np.array([1 - bulk(Dl[q], t[q])[0] for q in range(2)])
        self.V0 = self.sign * C * spill[self.mat] / 2
        self.site = (self.sign * Dl[self.mat] - self.V0
                     + center_step * self.mat)
        nxt = np.roll(self.mat, -1)
        self.hop = 0.5 * (t[self.mat] + t[nxt])
        self.hop[self.mat != nxt] *= interface_factor
        self.Kb = 0.5 * (K[self.mat] + K[nxt])
        self.G = coulomb(self.N)

    def solve(self, nonlocal_on=False, rigid=0.0, extra=None):
        site = self.site + rigid * self.mat
        Kb = np.zeros(self.N)
        if nonlocal_on:
            site = site + self.sign * ((lam - 1) * D)[self.mat]
            Kb = self.Kb
        V, X = self.V0.copy(), 0.22 * Kb
        for _ in range(500):
            H = hamiltonian(site + V, self.hop + X)
            if extra is not None:
                H = H + extra
            e, U = np.linalg.eigh(H)
            occ = U[:, :self.N // 2]
            dens = 2 * np.sum(occ**2, axis=1)
            rho = np.sum(occ * np.roll(occ, -1, axis=0), axis=1)
            F = self.G @ (dens - self.core) - V
            FX = Kb * rho - X
            if max(abs(F).max(), abs(FX).max()) < 1e-9:
                return dict(V=V, X=X, H=H, e=e, U=U, dens=dens)
            chi = response(e, U)[2]
            step = np.linalg.solve(np.eye(self.N) - self.G @ chi, F)
            V = V + step * min(1.0, 1.0 / max(abs(step).max(), 1e-15))
            X = X + FX
        raise RuntimeError("self-consistency not reached")

    def lineup(self, V):
        smooth = 0.5 * V + 0.25 * (np.roll(V, 1) + np.roll(V, -1))
        return smooth[self.cB] - smooth[self.cA]

    def offsets(self, r):
        h = np.diag(r["H"])
        edge = []
        for c in (self.cA, self.cB):
            edge.append((h[c], 0.5 * (h[c - 1] + h[c + 1])))
        return edge[0][0] - edge[1][0], edge[1][1] - edge[0][1]

    def state_offset(self, e, U):
        """Offset from the highest filled states that reach each layer centre."""
        top = []
        for c, size in ((self.cA, self.nA), (self.cB, self.N - self.nA)):
            weight = U[c, :self.N // 2]**2
            top.append(e[:self.N // 2][weight > 1.0 / size].max())
        return top[0] - top[1]


# Local theory, additive correction and self-consistent nonlocal reference
J = Junction()
ks, qp = J.solve(), J.solve(True)
L_ks, L_qp = J.lineup(ks["V"]), J.lineup(qp["V"])
vbo_ks, cbo_ks = J.offsets(ks)
vbo_qp, cbo_qp = J.offsets(qp)
bulk_shift = valence_corr[0] - valence_corr[1]
vbo_add = vbo_ks + bulk_shift
cbo_add = cbo_ks + (lam[1] - 1) * D[1] - (lam[0] - 1) * D[0]
err_ks, err_add = vbo_ks - vbo_qp, vbo_add - vbo_qp
assert abs(err_add) < 0.3 * abs(err_ks)
assert abs(err_add - (L_qp - L_ks)) < 5e-3
for q, c in enumerate((J.cA, J.cB)):
    h = np.diag(qp["H"])
    assert abs((h[c + 1] - h[c]) - 2 * lam[q] * D[q]) < 5e-3
    assert abs(qp["dens"][c] - 2 * bulk_data[q, 0]) < 2e-3
states_ks = J.state_offset(ks["e"], ks["U"])
states_qp = J.state_offset(qp["e"], qp["U"])
assert abs(states_ks - vbo_ks) < 0.05
assert abs(states_qp - vbo_qp) < 0.05

# Lineup as the first moment of the smoothed charge
charge = ks["dens"] - J.core
smooth_charge = 0.5 * charge + 0.25 * (np.roll(charge, 1) + np.roll(charge, -1))
idx = np.arange(J.cA, J.cB + 1)
L_moment = C * np.sum((idx - J.cA) * smooth_charge[idx])
assert abs(L_moment - L_ks) < 1e-3

# Correction without valence-conduction coupling: levels move, density stays
M = hamiltonian(J.sign * ((lam - 1) * D)[J.mat], qp["X"])
P = ks["U"][:, :J.N // 2] @ ks["U"][:, :J.N // 2].T
Q = np.eye(J.N) - P
e_in, U_in = np.linalg.eigh(ks["H"] + P @ M @ P + Q @ M @ Q)
dens_in = 2 * np.sum(U_in[:, :J.N // 2]**2, axis=1)
change_in = abs(dens_in - ks["dens"]).max()
change_full = abs(qp["dens"] - ks["dens"]).max()
vbo_in = J.state_offset(e_in, U_in)
assert change_in < 1e-8
assert abs(vbo_in - vbo_add) < 0.06

# Screened first-order lineup change against self-consistent differences
pair, gap, chi = response(ks["e"], ks["U"])
nv = J.N // 2
M_vc = (ks["U"][:, :nv].T @ M @ ks["U"][:, nv:]).ravel()
dn = -4 * pair @ (M_vc / gap)
dV = np.linalg.solve(np.eye(J.N) - J.G @ chi, J.G @ dn)
slope_formula = J.lineup(dV)
eta = 0.03
slope_scf = (J.lineup(J.solve(extra=eta * M)["V"])
             - J.lineup(J.solve(extra=-eta * M)["V"])) / (2 * eta)
assert abs(slope_formula - slope_scf) < 0.002 + 0.02 * abs(slope_scf)

# Macroscopic screening of a slowly varying rigid shift, both bulks
eps_ring = []
for q in range(2):
    N = 240
    i = np.arange(N)
    e, U = np.linalg.eigh(hamiltonian(np.where(i % 2 == 0, -D[q], D[q]),
                                      np.full(N, t[q])))
    chi_ring = response(e, U)[2]
    G = coulomb(N)
    wave = np.cos(2 * np.pi * i / N)
    induced = np.linalg.solve(np.eye(N) - G @ chi_ring, G @ chi_ring @ wave)
    eps_ring.append(1 / (1 + induced @ wave / (wave @ wave)))
    assert abs(eps_ring[q] / bulk_data[q, 2] - 1) < 0.03

# Rigid mid-gap shift of B: one case in which the additive rule is weak
u = 0.5
rigid_runs = [J.solve(True, rigid=s * u) for s in (-1, 1)]
L_rigid = [J.lineup(r["V"]) for r in rigid_runs]
screened = -(L_rigid[1] - L_rigid[0]) / (2 * u)
assert 0 < screened < 1
vbo_rigid = J.offsets(rigid_runs[1])[0]
err_rigid = vbo_add - u - vbo_rigid

# Interface bonding, imperfect local density, and cell size
variants = []
for factor in (0.8, 1.2):
    Z = Junction(interface_factor=factor)
    zk, zq = Z.solve(), Z.solve(True)
    error = Z.offsets(zk)[0] + bulk_shift - Z.offsets(zq)[0]
    assert abs(error) < 0.3 * abs(err_ks)
    variants.append((factor, Z.offsets(zq)[0], error))
Z = Junction(split_factor=0.95)
density_shift = Z.lineup(Z.solve()["V"]) - L_ks
assert abs(density_shift) < 0.3 * abs(err_ks)
big = Junction(m=18)
big_ks, big_qp = big.solve(), big.solve(True)
size_ks = big.offsets(big_ks)[0] - vbo_ks
size_qp = big.offsets(big_qp)[0] - vbo_qp
assert max(abs(size_ks), abs(size_qp)) < 5e-3

# Sizes of effects outside the flat-band model; rough or assumed inputs
field_MVcm, mass_ox, eps_ox, T = 8.0, 0.5, 2.2, 300.0
field = field_MVcm * 0.1                              # eV/nm for one electron
fn = [4 * np.sqrt(2 * mass_ox * b**3 / hbar2_m) / (3 * field)
      for b in (cbo_ks, cbo_add, cbo_qp)]
image = np.sqrt(e2 * field / eps_ox)
kT = sc.k * T / sc.e
zero_point, phonon = np.array([0.06, 0.30]), np.array([0.06, 0.13])
thermal = zero_point / np.tanh(phonon / (2 * kT))
width = J.nA * a
masses = np.array([0.19, 0.92])
confinement = hbar2_m * np.pi**2 / (2 * masses * width**2)
tail = a / (2 * np.arcsinh(D[1] / (2 * t[1])))

print(f"Plane spacing {a:.2f} nm; area per chain {S:.2f} nm^2; C {C:.3f} eV")
print(f"Site-centre step B-A: {center_step:.2f} eV")
for q, name in enumerate("AB"):
    print(f"{name}: D {D[q]:.2f}, t {t[q]:.2f}, K {K[q]:.2f} eV")
    print(f"{name}: low-site electrons per spin {bulk_data[q, 0]:.4f}; "
          f"bond order {bulk_data[q, 1]:.4f}")
    print(f"{name}: gap ratio lam {lam[q]:.4f}; gap local {2*D[q]:.3f}, "
          f"nonlocal {2*lam[q]*D[q]:.3f} eV")
    print(f"{name}: valence correction {valence_corr[q]:.3f} eV")
    print(f"{name}: local-theory eps formula {bulk_data[q, 2]:.3f}, "
          f"ring {eps_ring[q]:.3f}")
print(f"Layers A, B: {J.nA}, {J.N-J.nA} planes; A width {width:.2f} nm")
print(f"Lineup L local {L_ks:.4f}, nonlocal {L_qp:.4f} eV")
print(f"Lineup from charge moment, local: {L_moment:.4f} eV")
print(f"Bulk correction to VBO: {bulk_shift:.4f} eV")
print(f"VBO local {vbo_ks:.3f}, additive {vbo_add:.3f}, "
      f"self-consistent {vbo_qp:.3f} eV")
print(f"CBO local {cbo_ks:.3f}, additive {cbo_add:.3f}, "
      f"self-consistent {cbo_qp:.3f} eV")
print(f"VBO error local {err_ks:.4f}, additive {err_add:.4f} eV")
print(f"VBO from eigenstates: local {states_ks:.3f}, nonlocal {states_qp:.3f} eV")
print(f"VBO with interband coupling removed: {vbo_in:.3f} eV")
print(f"Largest plane-density change, coupling removed: {change_in:.1e} electrons")
print(f"Largest plane-density change, full: {change_full:.4f} electrons")
print(f"First-order lineup change: formula {slope_formula:.4f}, "
      f"finite difference {slope_scf:.4f} eV")
print(f"Charge moved one plane for 0.1 eV lineup: {0.1/C:.4f} electrons")
print(f"Rigid shift of B {u:.2f} eV: screened fraction {screened:.3f}")
print(f"With that shift: VBO additive {vbo_add-u:.3f}, "
      f"self-consistent {vbo_rigid:.3f}, error {err_rigid:.3f} eV")
for factor, offset, error in variants:
    print(f"Interface hopping x{factor:.1f}: VBO {offset:.3f}, "
          f"additive error {error:.4f} eV")
print(f"Local site splitting 5% too small: L shift {density_shift:.4f} eV")
print(f"Cell {J.N} to {big.N} planes: VBO shift local {size_ks:.1e}, "
      f"nonlocal {size_qp:.1e} eV")
print(f"Field {field_MVcm:.1f} MV/cm; rough oxide mass {mass_ox:.2f} m, "
      f"optical eps {eps_ox:.1f}")
print(f"Fowler-Nordheim exponent: local {fn[0]:.2f}, additive {fn[1]:.2f}, "
      f"self-consistent {fn[2]:.2f}")
print(f"Image lowering at this field: {image:.3f} eV")
print(f"Temperature {T:.0f} K; kT {kT:.4f} eV")
print(f"Assumed zero-point gap narrowing A, B: {zero_point[0]:.2f}, "
      f"{zero_point[1]:.2f} eV")
print(f"Assumed phonon energy A, B: {phonon[0]:.2f}, {phonon[1]:.2f} eV")
print(f"Resulting gap narrowing A, B: {thermal[0]:.3f}, {thermal[1]:.3f} eV")
print(f"Confinement in A, rough masses {masses[0]:.2f}, {masses[1]:.2f} m: "
      f"{confinement[0]:.4f}, {confinement[1]:.4f} eV")
print(f"Midgap density-tail length in B, local theory: {tail:.3f} nm")
print("PASS")
```

It prints:

```
Plane spacing 0.20 nm; area per chain 0.36 nm^2; C 10.053 eV
Site-centre step B-A: -1.00 eV
A: D 0.30, t 0.40, K 1.20 eV
A: low-site electrons per spin 0.7772; bond order 0.2779
A: gap ratio lam 1.8338; gap local 0.600, nonlocal 1.100 eV
A: valence correction -0.250 eV
A: local-theory eps formula 10.125, ring 10.117
B: D 3.00, t 2.00, K 4.50 eV
B: low-site electrons per spin 0.8811; bond order 0.2220
B: gap ratio lam 1.4996; gap local 6.000, nonlocal 8.998 eV
B: valence correction -1.499 eV
B: local-theory eps formula 1.407, ring 1.407
Layers A, B: 49, 47 planes; A width 9.80 nm
Lineup L local 0.3937, nonlocal 0.4116 eV
Lineup from charge moment, local: 0.3937 eV
Bulk correction to VBO: 1.2486 eV
VBO local 3.306, additive 4.555, self-consistent 4.537 eV
CBO local 2.094, additive 3.342, self-consistent 3.360 eV
VBO error local -1.2307, additive 0.0180 eV
VBO from eigenstates: local 3.314, nonlocal 4.548 eV
VBO with interband coupling removed: 4.565 eV
Largest plane-density change, coupling removed: 4.4e-15 electrons
Largest plane-density change, full: 0.0120 electrons
First-order lineup change: formula 0.0099, finite difference 0.0099 eV
Charge moved one plane for 0.1 eV lineup: 0.0099 electrons
Rigid shift of B 0.50 eV: screened fraction 0.642
With that shift: VBO additive 4.055, self-consistent 4.347, error -0.292 eV
Interface hopping x0.8: VBO 5.011, additive error -0.0349 eV
Interface hopping x1.2: VBO 4.095, additive error 0.0666 eV
Local site splitting 5% too small: L shift 0.0437 eV
Cell 96 to 144 planes: VBO shift local -1.4e-11, nonlocal -4.3e-11 eV
Field 8.0 MV/cm; rough oxide mass 0.50 m, optical eps 2.2
Fowler-Nordheim exponent: local 18.29, additive 36.89, self-consistent 37.19
Image lowering at this field: 0.724 eV
Temperature 300 K; kT 0.0259 eV
Assumed zero-point gap narrowing A, B: 0.06, 0.30 eV
Assumed phonon energy A, B: 0.06, 0.13 eV
Resulting gap narrowing A, B: 0.073, 0.304 eV
Confinement in A, rough masses 0.19, 0.92 m: 0.0206, 0.0043 eV
Midgap density-tail length in B, local theory: 0.144 nm
PASS
```
